**Anomalous doublet ratios of the caesium principal series in a Dirac model potential**

The program computes \(\rho_n=f_{3/2}/f_{1/2}=2(\omega_3/\omega_1)(R_3/R_1)^2\) for 6s→np, \(n=6\)–14, in Hartree units, with a B-spline Dirac solver, a self-consistent Dirac–Xα Cs⁺ core fitted to a 6s binding of 0.14 hartree, and core polarization (\(\alpha=16\) bohr³, \(r_c=3\) bohr) in both the potential and the dipole operator \(d=r-\alpha F\). The result under test is \(R_j=R_0+a_j\Delta_n\) with \(a=-1,+\tfrac12\), where \(R_0\) is the radial integral without the spin-orbit term \(\xi=V'/2c^2M^2r\), \(\Delta_n=\sum_{m\ne n} R_0(m)\xi_{mn}/(E_n-E_m)\), \(x=\Delta_n/R_0\), and \(C\) is the integral of the absolute integrand divided by \(|R_0|\). It asserts the angular factors 2/3 and 4/3 by quadrature of spinor harmonics, the induced-dipole formula by diagonalizing an oscillator core, the solver against the Sommerfeld formula, an analytic Hartree potential and hydrogen \(f(1s\text{–}2p)\), and agreement of length and velocity forms of the bare operator \(d=r\) to \(10^{-5}\) bohr. It asserts that \(\xi_{nn}\) and \(\Delta_n\) match finite differences in the spin-orbit strength \(\lambda\), that \(\xi_{6n}\approx\sqrt{\xi_{66}\xi_{nn}}\), that the 6p term is the largest in \(\Delta_n\) for \(n\ge7\), and that, also for \(n\ge7\), \(R_3-R_1\) lies within 15% of \(\tfrac32\Delta_n\). As controls it asserts that hydrogen, 6s→6p and 7s→7p stay near 2, that first order reproduces \(\rho-2\) within 5% at \(\lambda=0.1\) for \(n\ge7\) with the bare dipole, and that the 14p zeros in the operator's \(\alpha\) come in the order \(R_1,R_0,R_3\). The output shows \(\rho=2.10,\ 5.04,\ 8.6\) for \(n=6,7,8\), rising to 36 at \(n=14\) (8.5 with the bare dipole, 26 in first order) while \(C\) grows from 1.0 to 17.6. The 14p ratio changes from 36 to 123 when \(\alpha\) in the operator goes from 16 to 20 bohr³, so the high-\(n\) values depend strongly on the model.

## Numerical check

```python
# Anomalous doublet ratios of the caesium principal series 6s -> np(1/2,3/2). Hartree units.
# Under test: rho = f(3/2)/f(1/2) = 2 (w3/w1)(R3/R1)^2, R = int (PaPb+QaQb) d(r) dr, and
#   R_j = R0 + a_j*Delta, a = -1, +1/2, Delta = sum_m R0(m) xi_mn/(E_n-E_m),
#   xi = V'/(2 c^2 M^2 r), M = 1+(E-V)/(2c^2), x = Delta/R0, nu = (-2E)^(-1/2).
# P,Q: large/small radial parts. R0: integral without spin-orbit term. The strength lam of
# that term enters as kappa_eff = -1+lam*(kappa+1) at fixed l(l+1); lam=1 is the Dirac equation.
# Model: Dirac-X_alpha Cs+ core, V_pol = -alpha F^2/2, d = r - alpha F, F = r/(r^2+rc^2)^1.5.
import numpy as np
from math import factorial
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.special import lpmv
from scipy.constants import fine_structure, physical_constants as pc

c = 1/fine_structure
EV = pc['Hartree energy in eV'][0]
CM = pc['hartree-inverse meter relationship'][0]/100
Z, ALPHA, RC, E6S_TARGET = 55, 16.0, 3.0, -0.14

# ---- angular factors from explicit spinor harmonics
ct, wt = np.polynomial.legendre.leggauss(8)
CT, PH = np.meshgrid(ct, 2*np.pi*np.arange(12)/12, indexing='ij')
WA, ST = wt[:, None]*2*np.pi/12, np.sqrt(1-CT**2)
nvec = [ST*np.cos(PH), ST*np.sin(PH), CT]
def Y(l, m):
    if abs(m) > l:
        return 0*CT+0j
    a = abs(m)
    y = np.sqrt((2*l+1)/(4*np.pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, CT)*np.exp(1j*a*PH)
    return y if m >= 0 else (-1)**a*np.conj(y)
def spinor(kap, m):
    l = kap if kap > 0 else -kap-1
    up, dn = Y(l, int(round(m-.5))), Y(l, int(round(m+.5)))
    p, q = np.sqrt((l+m+.5)/(2*l+1)), np.sqrt((l-m+.5)/(2*l+1))
    return np.array([p*up, q*dn]) if kap < 0 else np.array([-q*up, p*dn])
ang = {}
for kb in (1, -2):
    ang[kb] = 0.0
    for ma in (-.5, .5):
        for mb in np.arange(-abs(kb)+.5, abs(kb)):
            for nc in nvec:
                big = np.sum(np.conj(spinor(kb, mb))*spinor(-1, ma)*nc*WA)
                small = np.sum(np.conj(spinor(-kb, mb))*spinor(1, ma)*nc*WA)
                assert abs(big-small) < 1e-12
                ang[kb] += abs(big)**2
    assert abs(ang[kb]-2*abs(kb)/3) < 1e-12

# ---- induced core dipole: two-level electron coupled to an oscillator core
w0, Om, z0, F0 = 0.1, 0.6, 1.0, 0.002
low = np.diag(np.sqrt(np.arange(1., 8)), 1)
pcore = np.sqrt(ALPHA)*Om*(low+low.T)/np.sqrt(2*Om)
sx = np.array([[0., 1], [1, 0]])
Ht = np.kron(np.diag([0, w0]), np.eye(8))+np.kron(np.eye(2), Om*low.T@low)-F0*np.kron(sx, pcore)
et, vt = np.linalg.eigh(Ht)
d_toy = abs(vt[:, 0]@(-z0*np.kron(sx, np.eye(8))+np.kron(np.eye(2), pcore))@vt[:, 1])
d_form = z0-ALPHA/(1-w0**2/Om**2)*F0
assert abs(d_toy-d_form) < 1e-4
assert abs(et[0]/(-ALPHA*F0**2/2*Om/(Om+w0))-1) < 1e-3

# ---- B-spline radial Dirac solver, small component eliminated exactly
class Basis:
    def __init__(s, R, N, k=7):
        rr = np.r_[0, np.logspace(-8, np.log10(R), 4000)]
        u = np.log1p(rr/1e-5)+1.5*np.sqrt(rr)
        kn = np.interp(np.linspace(0, u[-1], N+1), u, rr)
        kn[0], kn[-1] = 0.0, R
        t = np.r_[[0.0]*k, kn, [R]*k]
        spl = BSpline(t, np.eye(len(t)-k-1), k)
        x, w = np.polynomial.legendre.leggauss(9)
        h = np.diff(kn)[:, None]/2
        s.r, s.w, s.R = (kn[:-1, None]+h*(x+1)).ravel(), (h*w).ravel(), R
        s.B, s.dB = spl(s.r)[:, 1:-1].copy(), spl(s.r, nu=1)[:, 1:-1].copy()
        s.Br = s.B/s.r[:, None]
        s.S = s.B.T@(s.B*s.w[:, None])
        s.K = cho_factor(s.dB.T@(s.dB*s.w[:, None]))
        s.i0 = np.argmin(abs(s.r-3e-3))
    def hartree(s, dens, N):          # returns r*V_H
        return N*s.r/s.R+s.B@cho_solve(s.K, s.B.T@(s.w*dens/s.r))

def pencil(b, V, l, kap, E, Zn):      # H - sigma*S, positive definite
    M = 1+(E-V)/(2*c*c)
    W = V+(l*(l+1)-kap*(kap+1))/(2*M*b.r**2)
    sig = -0.6*Zn**2/(l+1)**2
    D = b.dB+kap*b.Br
    return D.T@(D*(b.w/(2*M))[:, None])+b.B.T@(b.B*(b.w*(W-sig))[:, None]), M, W, sig

def state(b, V, n, l, kap, E, Zn, full=False):
    A, M, W, sig = pencil(b, V, l, kap, E, Zn)
    i = len(A)-1-(n-l-1)
    out = {}
    if full:
        mu, X = eigh(b.S, A)
        out.update(mu=mu[::-1], X=X[:, ::-1], M=M, sig=sig)
        x = X[:, i]
    else:
        x = eigh(b.S, A, subset_by_index=[i, i])[1][:, 0]
    P = b.B@x
    Q = (b.dB@x+kap*P/b.r)/(2*c*M)
    n0 = b.w@P**2
    s = b.w@Q**2/n0
    Ep = b.w@(2*c*c*M*Q**2+W*P**2)/n0
    f = np.sign(P[b.i0])/np.sqrt(n0*(1+s))
    out.update(E=(Ep+s*E)/(1+s), P=f*P, Q=f*Q, kap=kap)
    return out

def series(b, V, l, kap, ns, Zn, full=False):
    A, _, _, sig = pencil(b, V, l, kap, 0.0, Zn)
    mu = eigh(b.S, A, eigvals_only=True)[::-1]
    return [state(b, V, n, l, kap, sig+1/mu[n-l-1], Zn, full) for n in ns]

bc, bv = Basis(35.0, 70), Basis(400.0, 160)
rad = lambda a, b_, d: bv.w@((a['P']*b_['P']+a['Q']*b_['Q'])*d)
osc = lambda a, b_, d, k: 2*abs(k)*(b_['E']-a['E'])*rad(a, b_, d)**2/9
ratio = lambda a, p1, p3, d: osc(a, p3, d, 2)/osc(a, p1, d, 1)

for n, l, kap in [(1, 0, -1), (2, 1, 1), (2, 1, -2), (3, 2, 2), (4, 1, 1)]:
    E = 0.0
    for _ in range(5):
        E = state(bc, -Z/bc.r, n, l, kap, E, Z)['E']
    g = np.sqrt(kap**2-(Z/c)**2)
    assert abs(E/(c*c*((1+(Z/c/(n-abs(kap)+g))**2)**-.5-1))-1) < 1e-6
assert np.max(abs(bc.hartree(4*bc.r**2*np.exp(-2*bc.r), 1)-1+(1+bc.r)*np.exp(-2*bc.r))) < 1e-7
h1s = series(bv, -1/bv.r, 0, -1, [1], 1)[0]
h1, h3 = (series(bv, -1/bv.r, 1, k, [2, 4, 8], 1) for k in (1, -2))
f_h = osc(h1s, h1[0], bv.r, 1)+osc(h1s, h3[0], bv.r, 2)
rho_h = [ratio(h1s, a, b_, bv.r) for a, b_ in zip(h1, h3)]
assert abs(f_h/(2**13/3**9)-1) < 2e-4      # relativistic shift is of order 1/c^2
assert max(abs(np.array(rho_h)-2)) < 1e-3

# ---- self-consistent Cs+ core; U = r*(V_H+V_x)
core = [(n, 0, -1) for n in range(1, 6)]+[(n, 1, k) for n in range(2, 6) for k in (1, -2)] \
    + [(n, 2, k) for n in (3, 4) for k in (2, -3)]
vpol = lambda r: -ALPHA*r**2/(2*(r*r+RC**2)**3)
def scf(xa, U, Es, nlin):
    r, wg, Us, Rs = bc.r, np.exp(-bc.r/4), [], []
    for it in range(150):
        dens = np.zeros_like(r)
        for j, (n, l, k) in enumerate(core):
            st = state(bc, (U-Z)/r, n, l, k, Es[j], Z)
            Es[j] = st['E']
            dens += 2*abs(k)*(st['P']**2+st['Q']**2)
        res = bc.hartree(dens, Z-1)-1.5*xa*r*np.cbrt(3*dens/(4*np.pi**2*r*r))-U
        if np.max(abs(res*wg)) < 1e-7:
            return U
        step = 0.3*res
        if it >= nlin:                # Anderson mixing
            Us, Rs = (Us+[U])[-7:], (Rs+[res])[-7:]
            if len(Us) > 1:
                dU, dR = np.diff(Us, axis=0).T, np.diff(Rs, axis=0).T
                step = step-(dU+0.3*dR)@np.linalg.lstsq(dR*wg[:, None], res*wg, rcond=1e-10)[0]
        U = U+step
    raise AssertionError('core not converged')
U = (Z-1)*(1-1/(1+2.3*bc.r)**2)
Es = np.zeros(len(core))
xs, fs_ = [], []
for it in range(10):
    xa = (0.25, 0.35)[it] if it < 2 else xs[-1]-fs_[-1]*(xs[-1]-xs[-2])/(fs_[-1]-fs_[-2])
    U = scf(xa, U, Es, 6 if it == 0 else 0)
    xs.append(xa)
    fs_.append(state(bc, (U-Z)/bc.r+vpol(bc.r), 6, 0, -1, E6S_TARGET, Z)['E']-E6S_TARGET)
    if abs(fs_[-1]) < 1e-6:
        break
assert abs(fs_[-1]) < 1e-6

# ---- valence states
r, w = bv.r, bv.w
Usp = CubicSpline(np.log(bc.r), U)
lr = np.log(np.clip(r, bc.r[0], bc.r[-1]))
Uv, Ud = Usp(lr), np.where(r < bc.r[-1], Usp(lr, 1), 0.0)
V = (Uv-Z)/r+vpol(r)
dV = (Z-Uv+Ud)/r**2-ALPHA*r*(RC**2-2*r*r)/(r*r+RC**2)**4
field = r/(r*r+RC**2)**1.5
d_bare, d_pol = r, r-ALPHA*field
ns = list(range(6, 15))
s6, s7 = series(bv, V, 0, -1, [6, 7], Z)
p1, p3 = series(bv, V, 1, 1, ns, Z), series(bv, V, 1, -2, ns, Z)
p0 = series(bv, V, 1, -1.0, ns, Z, full=True)
pp, pm, pq = (series(bv, V, 1, k, ns, Z) for k in (-0.9, -1.1, -0.8))
sg = np.sign(rad(s6, p0[0], r))
s6['P'], s6['Q'] = sg*s6['P'], sg*s6['Q']
arr = lambda f, *L: np.array([f(*a) for a in zip(*L)])
En = lambda L: np.array([a['E'] for a in L])
Rn = lambda L, d: np.array([rad(s6, a, d) for a in L])

gauge = 0.0
for st in p1+p3:                      # length form against velocity form
    dk = st['kap']+1
    Rv = c*(w@((1+dk)*s6['P']*st['Q']+(dk-1)*s6['Q']*st['P']))/(st['E']-s6['E'])
    gauge = max(gauge, abs(Rv-rad(s6, st, r)))
assert gauge < 1e-5

xi_r = [dV/(2*c*c*st['M']**2*r) for st in p0]
xi_nn = arr(lambda st, x: w@(x*st['P']**2), p0, xi_r)
xi_6n = arr(lambda st, x: w@(x*st['P']*p0[0]['P']), p0, xi_r)
def terms(i, d):                      # state-by-state terms of Delta, index 0 = 2p
    st, j = p0[i], ns[i]-2
    den = st['mu']/st['mu'][j]-1
    den[j] = np.inf
    return (st['X'].T@(bv.B.T@(w*d*s6['P'])))*(st['X'].T@(bv.B.T@(w*xi_r[i]*st['P'])))/den
E0, E1, E3 = En(p0), En(p1), En(p3)
nu, fs = (-2*E0)**-.5, E3-E1
assert np.max(abs(-(En(pp)-En(pm))/0.1/xi_nn-1)) < 1e-3
assert np.max(abs(fs/(1.5*xi_nn)-1)) < 0.15          # second order in xi left out
assert np.max(abs(xi_6n/np.sqrt(xi_nn[0]*xi_nn)-1)) < 0.02
assert np.ptp(xi_nn*nu**3)/np.mean(xi_nn*nu**3) < 0.10
def first_order(R0, De, lam):
    x = lam*De/R0
    return 2*(E0+lam*xi_nn/2-s6['E'])/(E0-lam*xi_nn-s6['E'])*((1+x/2)/(1-x))**2
T = {}
for name, d in (('bare', d_bare), ('pol', d_pol)):
    tm = np.array([terms(i, d) for i in range(len(ns))])
    De, R0, R1, R3 = tm.sum(1), Rn(p0, d), Rn(p1, d), Rn(p3, d)
    fd = -(Rn(pp, d)-Rn(pm, d))/0.1
    assert np.all(abs(fd-De) < 2e-3*abs(De)+2e-5*abs(R0))   # small-component norm not in the sum
    assert np.max(abs((R3-R1)/(1.5*De)-1)[1:]) < 0.15
    assert np.all(np.argmax(abs(tm[1:]), axis=1) == 4)
    assert np.all((tm[1:, 4]/De[1:] > 0.7) & (tm[1:, 4]/De[1:] < 1.4)) and np.all(De[1:] > 0)
    Ab = np.array([w@abs((s6['P']*a['P']+s6['Q']*a['Q'])*d) for a in p0])
    C = Ab/abs(R0)
    assert C[0] < 1.3 and np.all(C[1:] > 2) and np.all(abs(R3-R1)/Ab < 0.2)
    assert (De*nu**1.5)[1:].max() < 2*(De*nu**1.5)[1:].min()
    T[name] = dict(tm=tm, De=De, R0=R0, R1=R1, R3=R3, C=C, Ab=Ab,
                   rho=arr(lambda a, b_: ratio(s6, a, b_, d), p1, p3))
B_, P_ = T['bare'], T['pol']
rho_lam = arr(lambda a, b_: ratio(s6, a, b_, r), pq, pm)
rho_lam1 = first_order(B_['R0'], B_['De'], 0.1)
assert np.max(abs((rho_lam1-2)/(rho_lam-2)-1)[1:]) < 0.05
D0 = P_['R0']*nu**1.5
assert abs(D0[-1]) < 0.6*abs(D0[1])
rho77 = ratio(s7, p1[1], p3[1], d_pol)
assert abs(P_['rho'][0]-2) < 0.2 and abs(rho77-2) < 0.2 and fs[0] == fs.max()
assert B_['rho'][1] > 2.5 and P_['rho'][1] > B_['rho'][1] and P_['rho'][2:].max() > 6
a_zero = [ALPHA*B_[k][-1]/(B_[k][-1]-P_[k][-1]) for k in ('R1', 'R0', 'R3')]
assert a_zero[0] < a_zero[1] < a_zero[2]
assert ratio(s6, p1[-1], p3[-1], r-1.1*a_zero[2]*field) < 2
De_fs = P_['R0'][0]*(2/3)*np.sqrt(fs[0]*fs[1:])/(E0[1:]-E0[0])

print(f"Z={Z}, c={c:.4f} au, alpha={ALPHA} bohr^3, rc={RC} bohr, fitted X_alpha={xa:.4f}")
print(f"angular factors 1/2, 3/2: {ang[1]:.6f} {ang[-2]:.6f}")
print(f"oscillator core w={w0} Om={Om} Eh, z={z0} bohr, F={F0} au: d {d_toy:.5f}, formula {d_form:.5f} bohr")
print(f"hydrogen f(1s-2p)={f_h:.5f}; rho(2p,4p,8p)=" + " ".join(f"{x:.5f}" for x in rho_h))
print(f"core 5s,5p1/2,5p3/2: {Es[4]:.4f} {Es[11]:.4f} {Es[12]:.4f} Eh")
print(f"E(6s)={s6['E']:.6f} Eh = {s6['E']*EV:.3f} eV; E(7s)={s7['E']:.6f} Eh")
print(f"6p splitting {fs[0]:.4e} Eh = {fs[0]*CM:.0f} cm^-1; max length-velocity gap {gauge:.1e} bohr")
print("n  E1/2  E3/2  E0  split  xi_nn (Eh)  nu  xi*nu^3 (Eh)  w3/w1")
for i, n in enumerate(ns):
    print(f"{n} {E1[i]:.6f} {E3[i]:.6f} {E0[i]:.6f} {fs[i]:.3e} {xi_nn[i]:.3e} {nu[i]:.4f} "
          f"{xi_nn[i]*nu[i]**3:.5f} {(E3[i]-s6['E'])/(E1[i]-s6['E']):.5f}")
print("n  bare: R1 R3 (bohr) rho | corrected: R1 R3 (bohr) f1 f3 rho")
for i, n in enumerate(ns):
    print(f"{n} {B_['R1'][i]:.5f} {B_['R3'][i]:.5f} {B_['rho'][i]:.3f} | {P_['R1'][i]:.5f} {P_['R3'][i]:.5f} "
          f"{osc(s6, p1[i], d_pol, 1):.3e} {osc(s6, p3[i], d_pol, 2):.3e} {P_['rho'][i]:.3f}")
print("n  corrected: R0 Delta int|.| (bohr) C x rho_1st R0*nu^1.5 Delta*nu^1.5 | bare x")
r1st = first_order(P_['R0'], P_['De'], 1.0)
for i, n in enumerate(ns):
    print(f"{n} {P_['R0'][i]:.5f} {P_['De'][i]:.5f} {P_['Ab'][i]:.4f} {P_['C'][i]:.2f} "
          f"{P_['De'][i]/P_['R0'][i]:.4f} {r1st[i]:.3f} {D0[i]:.4f} {P_['De'][i]*nu[i]**1.5:.4f} | "
          f"{B_['De'][i]/B_['R0'][i]:.4f}")
print("6p term of Delta, n=7..14 (bohr): " + " ".join(f"{x:.4f}" for x in P_['tm'][1:, 4]))
print("estimate from splittings (bohr): " + " ".join(f"{x:.4f}" for x in De_fs))
print("(R3-R1)/(1.5 Delta), n=7..14: " + " ".join(f"{x:.3f}" for x in ((P_['R3']-P_['R1'])/(1.5*P_['De']))[1:]))
for i in (1, 4):
    t, Em = P_['tm'][i], p0[i]['sig']+1/p0[i]['mu']
    hi = np.arange(len(t)) > 4
    print(f"Delta({ns[i]}p) bohr: core {t[:4].sum():.5f}, 6p {t[4]:.5f}, "
          f"other bound {t[hi & (Em < 0)].sum():.5f}, continuum {t[Em > 0].sum():.5f}")
print(f"xi_67={xi_6n[1]:.4e} Eh, sqrt(xi66 xi77)={np.sqrt(xi_nn[0]*xi_nn[1]):.4e} Eh, E7-E6={E0[1]-E0[0]:.6f} Eh")
for lab, st in (('7p1/2', p1[1]), ('7p3/2', p3[1]), ('10p1/2', p1[4]), ('10p3/2', p3[4])):
    g = w*(s6['P']*st['P']+s6['Q']*st['Q'])*d_pol
    print(f"6s-{lab} lobes: plus {g[g > 0].sum():.4f}, minus {g[g < 0].sum():.4f} bohr")
print(f"7s-7p: R1={abs(rad(s7, p1[1], d_pol)):.4f}, R3={abs(rad(s7, p3[1], d_pol)):.4f} bohr, rho={rho77:.3f}")
print(f"lam=0.1 bare rho 7p,14p: direct {rho_lam[1]:.4f} {rho_lam[-1]:.4f}, "
      f"first order {rho_lam1[1]:.4f} {rho_lam1[-1]:.4f}")
print("14p: operator alpha where R1,R0,R3 vanish (bohr^3): " + " ".join(f"{x:.2f}" for x in a_zero))
print("rho(14p) at operator alpha 0,8,12,16,20,24,32 bohr^3: "
      + " ".join(f"{ratio(s6, p1[-1], p3[-1], r-a*field):.2f}" for a in (0, 8, 12, 16, 20, 24, 32)))
print("finished without a failed check")
```

Printed output:

```
Z=55, c=137.0360 au, alpha=16.0 bohr^3, rc=3.0 bohr, fitted X_alpha=0.1708
angular factors 1/2, 3/2: 0.666667 1.333333
oscillator core w=0.1 Om=0.6 Eh, z=1.0 bohr, F=0.002 au: d 0.96708, formula 0.96709 bohr
hydrogen f(1s-2p)=0.41619; rho(2p,4p,8p)=2.00001 2.00009 2.00012
core 5s,5p1/2,5p3/2: -0.8654 -0.4575 -0.4070 Eh
E(6s)=-0.140000 Eh = -3.810 eV; E(7s)=-0.057528 Eh
6p splitting 3.3497e-03 Eh = 735 cm^-1; max length-velocity gap 2.0e-09 bohr
n  E1/2  E3/2  E0  split  xi_nn (Eh)  nu  xi*nu^3 (Eh)  w3/w1
6 -0.091564 -0.088214 -0.089226 3.350e-03 2.110e-03 2.3672 0.02799 1.06916
7 -0.043420 -0.042392 -0.042705 1.027e-03 6.496e-04 3.4217 0.02602 1.01063
8 -0.025707 -0.025242 -0.025384 4.646e-04 2.943e-04 4.4382 0.02573 1.00406
9 -0.017034 -0.016783 -0.016860 2.503e-04 1.587e-04 5.4458 0.02564 1.00204
10 -0.012123 -0.011973 -0.012019 1.504e-04 9.541e-05 6.4499 0.02560 1.00118
11 -0.009070 -0.008973 -0.009003 9.738e-05 6.181e-05 7.4525 0.02558 1.00074
12 -0.007042 -0.006975 -0.006996 6.666e-05 4.233e-05 8.4541 0.02557 1.00050
13 -0.005626 -0.005578 -0.005593 4.763e-05 3.025e-05 9.4553 0.02557 1.00035
14 -0.004598 -0.004562 -0.004573 3.521e-05 2.237e-05 10.4561 0.02557 1.00026
n  bare: R1 R3 (bohr) rho | corrected: R1 R3 (bohr) f1 f3 rho
6 6.09694 6.02183 2.086 | 5.82038 5.76400 3.646e-01 7.647e-01 2.097
7 0.45993 0.66091 4.174 | 0.35141 0.55467 2.650e-03 1.335e-02 5.036
8 0.17226 0.28584 5.529 | 0.10637 0.22049 2.874e-04 2.480e-03 8.628
9 0.09561 0.17195 6.482 | 0.04948 0.12591 6.689e-05 8.681e-04 12.979
10 0.06325 0.11955 7.154 | 0.02841 0.08465 2.293e-05 4.078e-04 17.783
11 0.04610 0.09004 7.637 | 0.01850 0.06234 9.963e-06 2.263e-04 22.717
12 0.03570 0.07133 7.991 | 0.01311 0.04862 5.077e-06 1.397e-04 27.528
13 0.02880 0.05851 8.256 | 0.00985 0.03943 2.898e-06 9.287e-05 32.052
14 0.02394 0.04923 8.459 | 0.00773 0.03289 1.799e-06 6.512e-05 36.203
n  corrected: R0 Delta int|.| (bohr) C x rho_1st R0*nu^1.5 Delta*nu^1.5 | bare x
6 5.78456 -0.03955 5.7954 1.00 -0.0068 2.087 21.0683 -0.1441 | -0.0085
7 0.49422 0.12696 2.7295 5.52 0.2569 4.659 3.1281 0.8036 | 0.2084
8 0.18608 0.07183 1.7109 9.19 0.3860 7.580 1.7399 0.6716 | 0.2835
9 0.10274 0.04825 1.2230 11.90 0.4696 10.863 1.3057 0.6132 | 0.3231
10 0.06756 0.03556 0.9350 13.84 0.5264 14.247 1.1066 0.5826 | 0.3467
11 0.04899 0.02774 0.7465 15.24 0.5663 17.517 0.9968 0.5645 | 0.3619
12 0.03779 0.02249 0.6144 16.26 0.5951 20.544 0.9290 0.5528 | 0.3723
13 0.03040 0.01874 0.5174 17.02 0.6164 23.266 0.8840 0.5449 | 0.3797
14 0.02521 0.01595 0.4438 17.60 0.6326 25.674 0.8524 0.5392 | 0.3852
6p term of Delta, n=7..14 (bohr): 0.1456 0.0714 0.0463 0.0336 0.0260 0.0210 0.0175 0.0148
estimate from splittings (bohr): 0.1538 0.0754 0.0488 0.0354 0.0275 0.0222 0.0184 0.0156
(R3-R1)/(1.5 Delta), n=7..14: 1.067 1.059 1.056 1.054 1.053 1.053 1.052 1.052
Delta(7p) bohr: core -0.01267, 6p 0.14557, other bound -0.00752, continuum 0.00158
Delta(10p) bohr: core -0.00450, 6p 0.03361, other bound 0.00629, continuum 0.00017
xi_67=1.1707e-03 Eh, sqrt(xi66 xi77)=1.1707e-03 Eh, E7-E6=0.046521 Eh
6s-7p1/2 lobes: plus 1.5606, minus -1.2092 bohr
6s-7p3/2 lobes: plus 1.6332, minus -1.0785 bohr
6s-10p1/2 lobes: plus 0.4841, minus -0.4557 bohr
6s-10p3/2 lobes: plus 0.5087, minus -0.4241 bohr
7s-7p: R1=12.9338, R3=12.6410 bohr, rho=2.050
lam=0.1 bare rho 7p,14p: direct 2.1326 2.2488, first order 2.1319 2.2476
14p: operator alpha where R1,R0,R3 vanish (bohr^3): 23.63 40.71 48.22
rho(14p) at operator alpha 0,8,12,16,20,24,32 bohr^3: 8.46 13.45 19.70 36.20 122.59 8844.42 7.63
finished without a failed check
```
